# Oxide lifetime under brief gate-voltage overshoot: a numerical check

```python
"""
Result under test: an oxide whose constant-voltage life varies as V**(-n),
stressed at V*(1+d) for a fraction f of the time and at V otherwise, has
    life / constant-voltage life = 1 / (1 - f + f*(1+d)**n).
For n = 44, d = 0.10, f = 0.01 this is about 0.60.
Symbols: n voltage exponent, d relative overshoot, f time fraction (duty),
acceleration = (1+d)**n, damage_rate = cycle-averaged damage rate relative
to nominal voltage. Damage adds without recovery; pulses are rectangular.
The independent road is a cell model of the oxide: cells become defective at
a rate proportional to V**n, and a column of defective cells is a breakdown.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Inputs: material and device values are rough typical ones
n = 44
d = 0.10
f = 0.01
v_nominal = 1.2            # V
thickness_nm = 1.5         # nm
life_constant = 10.0       # years
temperature = 378.0        # K

v_over = v_nominal * (1 + d)
acceleration = (1 + d) ** n
damage_rate = 1 - f + f * acceleration
ratio = 1 / damage_rate
share = f * acceleration / damage_rate
voltage_factor = damage_rate ** (1 / n)
v_equivalent = v_nominal * voltage_factor
v_restoring = v_nominal / voltage_factor


def failure_probability(filled, depth, columns):
    """Probability that at least one column has all its cells defective."""
    return -np.expm1(columns * np.log1p(-filled ** depth))


# Random sampling of the column rule
rng = np.random.default_rng(12)
samples, small_columns, small_depth, small_filled = 20000, 50, 3, 0.2
defective = rng.random((samples, small_columns, small_depth)) < small_filled
sampled_failure = defective.all(axis=2).any(axis=1).mean()
expected_failure = failure_probability(small_filled, small_depth, small_columns)
sampling_error = np.sqrt(expected_failure * (1 - expected_failure) / samples)
assert abs(sampled_failure - expected_failure) < 5 * sampling_error


def simulate(v_rest, v_pulse, depth, target, rate_scale=1.0):
    """March the cell rate equation through pulses until failure reaches target.
    Returns the breakdown time and the share of defects made in the pulses."""
    columns = 1e6
    critical = (-np.expm1(np.log1p(-target) / columns)) ** (1 / depth)
    period = critical / 2000          # sets time resolution only
    segments = [((1 - f) * period, rate_scale * (v_rest / v_nominal) ** n, False),
                (f * period, rate_scale * (v_pulse / v_nominal) ** n, True)]
    filled, time, made_in_pulse, failed = 0.0, 0.0, 0.0, 0.0
    for _ in range(20000):
        for step, rate, is_pulse in segments:
            k1 = rate * (1 - filled)
            k2 = rate * (1 - filled - step * k1 / 2)
            k3 = rate * (1 - filled - step * k2 / 2)
            k4 = rate * (1 - filled - step * k3)
            gain = step * (k1 + 2 * k2 + 2 * k3 + k4) / 6
            filled += gain
            if is_pulse:
                made_in_pulse += gain
            failed_new = failure_probability(filled, depth, columns)
            if failed_new >= target:
                part = (target - failed) / (failed_new - failed)
                return time + part * step, made_in_pulse / filled
            failed = failed_new
            time += step
    raise RuntimeError("no breakdown within the simulated time")


# Different column depths and percentiles must all give the same ratio.
# Tolerance: an unfinished cycle among roughly a thousand cycles.
simulated_ratios = []
for depth, target in [(2, 0.632), (2, 1e-4), (4, 0.632)]:
    time_constant, _ = simulate(v_nominal, v_nominal, depth, target)
    time_pulsed, share_simulated = simulate(v_nominal, v_over, depth, target)
    simulated_ratios.append(time_pulsed / time_constant)
    assert abs(simulated_ratios[-1] / ratio - 1) < 2e-3
    assert abs(share_simulated - share) < 2e-3
    time_equivalent, _ = simulate(v_equivalent, v_equivalent, depth, target)
    assert abs(time_equivalent / time_pulsed - 1) < 2e-3
    time_restored, _ = simulate(v_restoring, v_restoring * (1 + d), depth, target)
    assert abs(time_restored / time_constant - 1) < 2e-3

# A common temperature factor in all rates must cancel from the ratio
hot_constant, _ = simulate(v_nominal, v_nominal, 2, 0.632, rate_scale=3.0)
hot_pulsed, _ = simulate(v_nominal, v_over, 2, 0.632, rate_scale=3.0)
assert abs(hot_pulsed / hot_constant / ratio - 1) < 3e-3
assert abs(ratio - 0.60) < 0.01


def walk_cycles(period, pulse_start):
    """Time to unit damage, counted pulse by pulse; constant-voltage life is 1."""
    segments = [(pulse_start * period, 1.0), (f * period, acceleration),
                ((1 - f - pulse_start) * period, 1.0)]
    time, damage = 0.0, 0.0
    while True:
        for length, rate in segments:
            if damage + rate * length >= 1:
                return time + (1 - damage) / rate
            damage += rate * length
            time += length


# Largest error of cycle averaging, in units of the period
period_bound = f * (1 - f) * (acceleration - 1) / damage_rate
largest_error = 0.0
for period in np.linspace(0.02, 0.05, 400):
    for pulse_start in (0.0, 0.37, 0.80, 0.989):
        error = abs(walk_cycles(period, pulse_start) - ratio) / period
        assert error <= period_bound + 1e-9
        largest_error = max(largest_error, error)
assert largest_error > 0.9 * period_bound

# Tempting but wrong estimates
ratio_mean_voltage = (1 + f * d) ** (-n)
ratio_linearized = 1 / (1 + f * n * d)
assert ratio_mean_voltage > 0.9 and ratio_linearized > 0.9


def life_ratio(pulse_acceleration):
    return 1 / (1 - f + f * pulse_acceleration)


# Neglected effect: triangular instead of rectangular pulse
triangle_mean = ((1 + d) ** (n + 1) - 1) / ((n + 1) * d)
triangle_quad = quad(lambda s: (1 + d * (1 - abs(2 * s - 1))) ** n,
                     0, 1, points=[0.5])[0]
assert abs(triangle_mean / triangle_quad - 1) < 1e-8
ratio_triangle = life_ratio(triangle_mean)

# Neglected effect: uncertainty of the exponent
ratio_n40 = life_ratio((1 + d) ** 40)
ratio_n48 = life_ratio((1 + d) ** 48)

# Neglected effect: exponential voltage law with equal slope at nominal voltage
slope = n / v_nominal
h = 1e-5
power_slope = -(np.log((v_nominal + h) ** (-n))
                - np.log((v_nominal - h) ** (-n))) / (2 * h)
assert abs(power_slope / slope - 1) < 1e-6
exponential_acceleration = np.exp(slope * (v_over - v_nominal))
ratio_exponential = life_ratio(exponential_acceleration)

# Neglected effect: heating during the overshoot only
activation_ev, heating = 0.6, 5.0
boltzmann_ev = const.k / const.e
heat_factor = np.exp(activation_ev / boltzmann_ev
                     * (1 / temperature - 1 / (temperature + heating)))
ratio_heated = life_ratio(acceleration * heat_factor)

# Neglected effect: tunnelling leakage and its series voltage drop
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
barrier_ev, tunnel_mass, v_threshold = 3.1, 0.4, 0.3
current_density, gate_area_um2, resistance = 10.0, 1.0, 1000.0


def wkb_exponent(voltage):
    """Trapezoidal barrier, evaluated in atomic units."""
    barrier = barrier_ev / hartree_ev
    drop = voltage / hartree_ev
    field = drop / (thickness_nm / bohr_nm)
    return (4 * np.sqrt(2 * tunnel_mass) / (3 * field)
            * (barrier ** 1.5 - (barrier - drop) ** 1.5))


for voltage in (v_nominal, v_over):
    width = thickness_nm / bohr_nm
    direct = quad(lambda x: 2 * np.sqrt(2 * tunnel_mass * (
        barrier_ev - voltage * x / width) / hartree_ev), 0, width)[0]
    assert abs(direct / wkb_exponent(voltage) - 1) < 1e-8

transmission_rise = np.exp(wkb_exponent(v_nominal) - wkb_exponent(v_over))
supply_rise = (v_over - v_threshold) / (v_nominal - v_threshold)
leakage_rise = transmission_rise * supply_rise
assert leakage_rise < acceleration / 10
series_drop = current_density * gate_area_um2 * 1e-8 * resistance
ratio_series = life_ratio(((v_over - series_drop * leakage_rise)
                           / (v_nominal - series_drop)) ** n)

effects = {"triangular pulse": ratio_triangle, "exponent 40": ratio_n40,
           "exponent 48": ratio_n48, "exponential law": ratio_exponential,
           "overshoot heating": ratio_heated, "series drop": ratio_series}
largest_effect = max(effects, key=lambda name: abs(effects[name] - ratio))

# Fields: V/nm times 10 gives MV/cm
field_nominal = 10 * v_nominal / thickness_nm
field_over = 10 * v_over / thickness_nm

print(f"voltage exponent: {n}")
print(f"relative overshoot: {d:.2f}")
print(f"time fraction of overshoot: {f:.2f}")
print(f"nominal gate voltage: {v_nominal:.2f} V")
print(f"overshoot gate voltage: {v_over:.2f} V")
print(f"oxide thickness: {thickness_nm:.1f} nm")
print(f"temperature of use: {temperature:.0f} K")
print(f"constant-voltage life: {life_constant:.1f} years")
print(f"ln(1+d): {np.log(1 + d):.5f}")
print(f"n ln(1+d): {n * np.log(1 + d):.4f}")
print(f"acceleration in overshoot: {acceleration:.2f}")
print(f"damage rate at nominal level, weighted: {1 - f:.4f}")
print(f"damage rate in overshoot, weighted: {f * acceleration:.4f}")
print(f"mean relative damage rate: {damage_rate:.4f}")
print(f"lifetime ratio, formula: {ratio:.4f}")
for label, value in zip(("2 cells, 63.2 %", "2 cells, 0.01 %",
                         "4 cells, 63.2 %"), simulated_ratios):
    print(f"lifetime ratio, simulated ({label}): {value:.4f}")
print(f"life with overshoot: {life_constant * ratio:.2f} years")
print(f"damage share of overshoot: {share:.3f}")
print(f"equivalent constant voltage: {v_equivalent:.4f} V")
print(f"nominal voltage restoring the life: {v_restoring:.4f} V")
print(f"supply reduction needed: {v_nominal - v_restoring:.4f} V")
print(f"cycle-averaging error bound: {period_bound:.3f} periods")
print(f"largest error found in cycle walk: {largest_error:.3f} periods")
print(f"wrong ratio from mean voltage: {ratio_mean_voltage:.3f}")
print(f"wrong ratio from linearization: {ratio_linearized:.3f}")
print(f"triangular pulse, mean acceleration: {triangle_mean:.2f}")
print(f"triangular pulse, lifetime ratio: {ratio_triangle:.3f}")
print(f"exponent 40, lifetime ratio: {ratio_n40:.3f}")
print(f"exponent 48, lifetime ratio: {ratio_n48:.3f}")
print(f"exponential law, acceleration: {exponential_acceleration:.2f}")
print(f"exponential law, lifetime ratio: {ratio_exponential:.3f}")
print(f"activation energy: {activation_ev:.1f} eV")
print(f"heating in overshoot: {heating:.0f} K")
print(f"heating, extra acceleration: {heat_factor:.3f}")
print(f"heating, lifetime ratio: {ratio_heated:.3f}")
print(f"nominal field: {field_nominal:.1f} MV/cm")
print(f"overshoot field: {field_over:.1f} MV/cm")
print(f"life at permanent overshoot: {life_constant / acceleration:.3f} years")
print(f"tunnel barrier: {barrier_ev:.1f} eV")
print(f"tunnel mass: {tunnel_mass:.1f} electron masses")
print(f"threshold voltage: {v_threshold:.1f} V")
print(f"WKB exponent, nominal: {wkb_exponent(v_nominal):.3f}")
print(f"WKB exponent, overshoot: {wkb_exponent(v_over):.3f}")
print(f"transmission rise factor: {transmission_rise:.3f}")
print(f"carrier supply rise factor: {supply_rise:.3f}")
print(f"leakage rise factor: {leakage_rise:.3f}")
print(f"nominal leakage density: {current_density:.0f} A/cm2")
print(f"gate area: {gate_area_um2:.0f} um2")
print(f"series resistance: {resistance:.0f} ohm")
print(f"series voltage drop, nominal: {series_drop * 1e3:.2f} mV")
print(f"series drop, lifetime ratio: {ratio_series:.4f}")
print(f"largest shift among sized effects: {largest_effect}")
print("finished without a failed check")
```

It prints:

```
voltage exponent: 44
relative overshoot: 0.10
time fraction of overshoot: 0.01
nominal gate voltage: 1.20 V
overshoot gate voltage: 1.32 V
oxide thickness: 1.5 nm
temperature of use: 378 K
constant-voltage life: 10.0 years
ln(1+d): 0.09531
n ln(1+d): 4.1936
acceleration in overshoot: 66.26
damage rate at nominal level, weighted: 0.9900
damage rate in overshoot, weighted: 0.6626
mean relative damage rate: 1.6526
lifetime ratio, formula: 0.6051
lifetime ratio, simulated (2 cells, 63.2 %): 0.6052
lifetime ratio, simulated (2 cells, 0.01 %): 0.6052
lifetime ratio, simulated (4 cells, 63.2 %): 0.6052
life with overshoot: 6.05 years
damage share of overshoot: 0.401
equivalent constant voltage: 1.2138 V
nominal voltage restoring the life: 1.1864 V
supply reduction needed: 0.0136 V
cycle-averaging error bound: 0.391 periods
largest error found in cycle walk: 0.390 periods
wrong ratio from mean voltage: 0.957
wrong ratio from linearization: 0.958
triangular pulse, mean acceleration: 15.98
triangular pulse, lifetime ratio: 0.870
exponent 40, lifetime ratio: 0.693
exponent 48, lifetime ratio: 0.510
exponential law, acceleration: 81.45
exponential law, lifetime ratio: 0.554
activation energy: 0.6 eV
heating in overshoot: 5 K
heating, extra acceleration: 1.272
heating, lifetime ratio: 0.546
nominal field: 8.0 MV/cm
overshoot field: 8.8 MV/cm
life at permanent overshoot: 0.151 years
tunnel barrier: 3.1 eV
tunnel mass: 0.4 electron masses
threshold voltage: 0.3 V
WKB exponent, nominal: 15.332
WKB exponent, overshoot: 15.137
transmission rise factor: 1.216
carrier supply rise factor: 1.133
leakage rise factor: 1.378
nominal leakage density: 10 A/cm2
gate area: 1 um2
series resistance: 1000 ohm
series voltage drop, nominal: 0.10 mV
series drop, lifetime ratio: 0.6053
largest shift among sized effects: triangular pulse
finished without a failed check
```
